\appendix
\section{Response of the broadened quantum-wire gain peak}

\subsection{Array, conventions and result}

An array consists of parallel InGaAsP wires, etched to equal width and embedded in InP. Carriers move freely along each wire. One conduction and one valence subband take part, both parabolic, with masses $m_c$ and $m_v$ and reduced mass $m_r$, where $1/m_r=1/m_c+1/m_v$. Optical transitions conserve the wave vector $k$ along the wire, so their energies are $E_1+\varepsilon$ with $\varepsilon=\hbar^2k^2/2m_r$. Counting two spin orientations and both signs of $k$, the joint density per unit wire length and energy is
\begin{equation}
\rho(\varepsilon)=\frac{2}{\pi}\frac{dk}{d\varepsilon}
=\frac{\sqrt{2m_r}}{\pi\hbar\sqrt{\varepsilon}},\qquad \varepsilon>0,
\label{eq:rho}
\end{equation}
and it vanishes for $\varepsilon<0$.

The polarization of each transition decays as $e^{-t/\tau}$, where $\tau$ is called the relaxation time. The line is then a normalized Lorentzian of half width at half maximum $\Gamma=\hbar/\tau$. The detuning $x=\hbar\omega-E_1$ is the photon energy measured from the subband edge. The gain is
\begin{equation}
g(x)=KF\rho_\Gamma(x),\qquad
\rho_\Gamma(x)=\int_0^\infty \rho(\varepsilon)\,
\frac{\Gamma/\pi}{(\varepsilon-x)^2+\Gamma^2}\,d\varepsilon .
\label{eq:gain}
\end{equation}
The factor $K$ contains the squared matrix element, the number of wires and the optical confinement. The inversion factor $F=f_c-f_v$ is positive. Both are taken to be the same for all transitions and photon energies considered.

To evaluate the integral, let $z=x+i\Gamma$ and $\varepsilon=u^2$. Closing the contour in the upper half plane around the pole $u=\sqrt z$ gives
\begin{equation}
\int_0^\infty\frac{d\varepsilon}{\sqrt{\varepsilon}\,(\varepsilon-z)}
=\int_{-\infty}^{\infty}\frac{du}{u^2-z}=\frac{i\pi}{\sqrt z},
\end{equation}
with the principal root. The imaginary part, divided by $\pi$, is the required convolution:
\begin{equation}
\rho_\Gamma(x)=\frac{\sqrt{2m_r}}{\pi\hbar}\,
\mathrm{Re}\,(x+i\Gamma)^{-1/2}.
\label{eq:broad}
\end{equation}

Write $z=re^{i\theta}$ with $0<\theta<\pi$ and $r=\Gamma/\sin\theta$. Then
\begin{equation}
\mathrm{Re}\,z^{-1/2}=\Gamma^{-1/2}\sqrt{\sin\theta}\,\cos(\theta/2).
\end{equation}
The derivative of $\sin\theta\cos^2(\theta/2)$ with respect to $\theta$ is $\cos^2(\theta/2)\,[\cos^2(\theta/2)-3\sin^2(\theta/2)]$. It changes from positive to negative at $\theta=\pi/3$. The maximum therefore lies at
\begin{equation}
x_p=\frac{\Gamma}{\sqrt3},\qquad
\rho_p=\frac{\sqrt{2m_r}}{\pi\hbar}\,
\frac{(\sqrt3/2)^{3/2}}{\sqrt{\Gamma}}
\propto\sqrt{m_r\tau},
\label{eq:peak}
\end{equation}
where $(\sqrt3/2)^{3/2}=0.806$. With $K$ and $F$ fixed, the peak gain scales as the square root of the relaxation time.

\subsection{Question}

A model array has an assumed reduced mass of 0.04 $m_e$, where $m_e$ is the free-electron mass, and an assumed relaxation time of 0.1 ps. Predict the sign and size of the response to each change below. Quantities not named in a change keep their values, including $K$, $F$ and the mean edge energy $E_1$.

\begin{enumerate}
\item[(a)] The relaxation time is reduced to an assumed 0.05 ps. How does the peak gain respond?
\item[(b)] The reduced mass is raised to an assumed 0.05 $m_e$. How does the peak gain respond?
\item[(c)] The wires acquire unequal edge energies, distributed about $E_1$ as a Lorentzian of assumed half width $S=5$ meV. How does the peak gain of the array respond?
\item[(d)] In the nonuniform array of (c), the relaxation time is raised to an assumed 0.2 ps. How does the peak gain respond?
\item[(e)] The relaxation time of the uniform array is reduced as in (a), but the gain is read at a fixed photon energy, $D=10$ meV below $E_1$. How does this gain respond?
\end{enumerate}

\subsection{Prediction by reasoning}

\textbf{(a)} Measure all energies in Eq.~\eqref{eq:gain} in units of $\Gamma$. The integral becomes $\Gamma^{-1/2}$ times a function of $x/\Gamma$. Halving $\tau$ doubles $\Gamma$, so the peak falls by the factor $1/\sqrt2$ and its distance from the edge doubles.

\textbf{(b)} A larger reduced mass packs more values of $k$ into each energy interval. By Eq.~\eqref{eq:rho} the joint density grows as $\sqrt{m_r}$ at every energy. The peak rises and stays at the same photon energy.

\textbf{(c)} Averaging over the wires convolves the gain with a second Lorentzian. The convolution of two normalized Lorentzians is a normalized Lorentzian whose half width is the sum of theirs. Hence $\Gamma$ is replaced by $\Gamma+S$: the peak falls and moves up in energy.

\textbf{(d)} A longer relaxation time narrows $\Gamma$ but leaves $S$ unchanged. The peak rises, but doubling $\tau$ raises it by less than the factor $\sqrt2$ of a uniform array.

\textbf{(e)} Below the edge, each transition contributes through the wing of its line. At distance $d=\varepsilon+D$ from the photon energy, doubling $\Gamma$ multiplies the contribution by
\begin{equation}
\frac{2(d^2+\Gamma^2)}{d^2+4\Gamma^2}.
\end{equation}
This factor is below 2, and it exceeds 1 if $d>\sqrt2\,\Gamma$. Here $\sqrt2\,\Gamma=9.31$ meV before the change, which is less than $D$ and hence less than every $d$. The gain at this photon energy therefore rises, by a factor between 1 and 2, although the peak gain falls.

\subsection{Prediction by calculation}

The initial half width is $\Gamma=\hbar/\tau=6.58$ meV. Equation~\eqref{eq:peak}, with $\Gamma$ replaced by $\Gamma+S$ in (c) and (d), gives the following peak values.

\begin{center}
\begin{tabular}{lccc}
\hline
Case & Total half width & $x_p$ & $\rho_p$ \\
 & (meV) & (meV) & (eV$^{-1}$\,nm$^{-1}$) \\
\hline
Initial & 6.58 & 3.80 & 3.24 \\
(a) & 13.2 & 7.60 & 2.29 \\
(b) & 6.58 & 3.80 & 3.62 \\
(c) & 11.6 & 6.69 & 2.44 \\
(d) & 8.29 & 4.79 & 2.89 \\
\hline
\end{tabular}
\end{center}

For (c) and (d), $\rho_p$ is the average over the wires, and $x_p$ is measured from the mean edge $E_1$. Since $K$ and $F$ are fixed, ratios of $\rho_p$ are ratios of peak gain.

\textbf{(a)} The peak gain falls by 29.3\%.

\textbf{(b)} The peak gain rises by 11.8\%.

\textbf{(c)} The ratio to the initial peak is $\sqrt{\Gamma/(\Gamma+S)}=0.754$, a fall of 24.6\%.

\textbf{(d)} Relative to (c), the peak gain rises by 18.2\%. The same doubling of $\tau$ in the uniform array would give 41.4\%. For small changes, the response is
\begin{equation}
\frac{\partial\ln g_p}{\partial\ln\tau}
=\frac12\,\frac{\Gamma}{\Gamma+S},
\end{equation}
where $g_p$ is the peak gain. The exponent $1/2$ of the uniform array is thus multiplied by the share of $\Gamma$ in the total half width. At the starting point of (d) the exponent is 0.284.

\textbf{(e)} At fixed photon energy, Eq.~\eqref{eq:broad} gives
\begin{equation}
\frac{g_{\mathrm{after}}}{g_{\mathrm{before}}}
=\frac{\mathrm{Re}\,(-D+2i\Gamma)^{-1/2}}
{\mathrm{Re}\,(-D+i\Gamma)^{-1/2}}=1.32,
\end{equation}
a rise of 31.8\%. The sign at any fixed detuning follows from
\begin{equation}
\frac{\partial}{\partial\Gamma}\,\mathrm{Re}\,z^{-1/2}
=-\frac{\sin(3\theta/2)}{2r^{3/2}} .
\end{equation}
This is negative for $\theta<2\pi/3$ and positive for $\theta>2\pi/3$. A small reduction of the relaxation time therefore lowers the gain at photon energies above $E_1-\Gamma/\sqrt3$ and raises it below that energy.